**Nonparabolic Thomas-Fermi field of an InAs accumulation layer**

The program tests F_s² = (2/ε)[P(μ_s) − P(μ_b) − N_D φ_s] at zero temperature. Here F_s is the surface field, φ_s the downward band bending, N_D the donor density, ε the permittivity, μ_b and μ_s the bulk and surface Fermi energies above the conduction edge, and P the pressure of an electron gas with two-band Kane dispersion. It asserts agreement of the dispersion with matrix diagonalization, of the density with state counting, and of the closed-form pressure with quadrature. Finite-difference Poisson solutions test the field for Kane and parabolic bands, and the sheet density and mean depth for Kane bands. Further assertions cover the parabolic limit, the first correction 15/28, the limiting exponents and linear screening. For rough InAs parameters, 10¹⁷ cm⁻³ donors and 0.20 eV bending, the output gives 0.269 MV/cm for Kane bands and 0.199 MV/cm for parabolic bands. A hard-wall quantum calculation, which uses an approximate subband density for the Kane band, lowers the Kane field to about 0.18 MV/cm, while the local theory at 300 K gives 0.234 MV/cm.

## Check in Python

```python
"""
Thomas-Fermi accumulation layer with Kane dispersion, rough InAs parameters.
Result under test (T = 0, neutral degenerate bulk, donors N):
    F^2 = (2/eps) [P(mu_b + bend) - P(mu_b) - N*bend]
F: surface field; bend: downward band bending; mu_b: bulk Fermi energy above
the conduction edge; P: pressure of the electron gas, whose dispersion is
E(1 + alpha E) = hbar^2 k^2 / 2m, with alpha = 1/gap.
Internal units: eV, nm, V/nm, nm^-3.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

mass, gap, split, eps_r = 0.025, 0.35, 0.40, 15.0
donors, bend = 1e-4, 0.20                    # nm^-3 and eV
alpha = 1 / gap
free = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18   # hbar^2/2m0, eV nm^2
C = free / mass                              # hbar^2/2m*, eV nm^2
q = sc.e / (sc.epsilon_0 * eps_r) * 1e9      # e^2/eps, eV nm
MVCM = 10.0                                  # V/nm to MV/cm
KPA = sc.e * 1e27 / 1e3                      # eV/nm^3 to kPa


def wave2(E, a):
    return E * (1 + a * E) / C


def density(E, a):
    return np.maximum(wave2(np.maximum(E, 0), a), 0)**1.5 / (3 * np.pi**2)


def density_slope(E, a):
    E = np.maximum(E, 0)
    return np.sqrt(wave2(E, a)) * (1 + 2 * a * E) / (2 * np.pi**2 * C)


def fermi_level(N, a):
    g = C * (3 * np.pi**2 * N)**(2 / 3)
    return 2 * g / (1 + np.sqrt(1 + 4 * a * g))


def pressure(mu, a):
    t = 2 * np.arcsinh(np.sqrt(a * mu))
    s, c = np.sinh(t), np.cosh(t)
    return ((2 * s**3 * c - 3 * s * c + 3 * t) / (128 * a**2.5)
            / (3 * np.pi**2 * C**1.5))


def field(b, N, a):
    m = fermi_level(N, a)
    return np.sqrt(2 * q * (pressure(m + b, a) - pressure(m, a) - N * b))


def field_parabolic(b, N):
    m = fermi_level(N, 0.0)
    p = 0.4 * ((m + b)**2.5 - m**2.5) / (3 * np.pi**2 * C**1.5)
    return np.sqrt(2 * q * (p - N * b))


# ---- dispersion from diagonalization of the Kane matrix
def kane_energy(k, so, with_free=False):
    r = mass if with_free else 0.0
    p2 = C * (1 - r) * gap * (gap + so) / (gap + 2 * so / 3)
    kp, w = k * np.sqrt(p2), np.sqrt(2) * so / 3
    H = np.array([[0, 0, kp],
                  [0, -gap - 2 * so / 3, w],
                  [kp, w, -gap - so / 3]])
    return np.linalg.eigvalsh(H)[-1] + r * C * k**2


for k in (0.1, 0.3, 0.5):
    for so in (0.0, 1e5):
        E = kane_energy(k, so)
        assert abs(wave2(E, alpha) / k**2 - 1) < 1e-4


def wave2_full(E):
    """Finite spin-orbit splitting and free-electron term, same edge mass."""
    x = np.array(E, dtype=float)
    for _ in range(80):
        e = E - mass * x
        x = (e * (e + gap) * (e + gap + split) * (gap + 2 * split / 3)
             / (gap * (gap + split) * (e + gap + 2 * split / 3))
             / (1 - mass))
    return x / C


for k in (0.1, 0.3, 0.5):
    E = kane_energy(k, split, True)
    assert abs(wave2_full(E) / k**2 - 1) < 1e-8

# ---- density by counting states, energies from the matrix
mu_b = fermi_level(donors, alpha)
mu_s = mu_b + bend
k_table = np.linspace(0, 1.2, 600)
e_table = np.array([kane_energy(k, 1e5) for k in k_table])
dk = 0.01
axis = (np.arange(65) + 0.5) * dk
radius = np.sqrt(axis[:, None, None]**2 + axis[None, :, None]**2
                 + axis[None, None, :]**2)
count = 8 * np.sum(np.interp(radius, k_table, e_table) < mu_s)
n_count = 2 * count * dk**3 / (2 * np.pi)**3
n_s = density(mu_s, alpha)
assert abs(n_count / n_s - 1) < 1e-2         # finite k mesh

# ---- closed pressure against quadrature of the density
for m in (0.02, 0.1, 0.3, 1.0):
    num = quad(lambda x: density(x, alpha), 0, m, epsabs=1e-14)[0]
    assert abs(pressure(m, alpha) / num - 1) < 1e-7


# ---- Poisson equation on a grid, local or quantum density
def quantum_density(k2, h):
    """Hard walls at both ends; spin-degenerate subbands at T = 0."""
    inner = k2[1:-1]
    val, vec = eigh_tridiagonal(2 / h**2 - inner,
                                -np.ones(len(inner) - 1) / h**2,
                                select='v', select_range=(-5.0, 0.0))
    out = np.zeros(len(k2))
    out[1:-1] = (vec**2 / h) @ (-val) / (2 * np.pi)
    return out


def solve_profile(b, a, length, h, quantum=False):
    steps = int(round(length / h))
    z = np.linspace(0, length, steps + 1)
    m = fermi_level(donors, a)
    phi = b * np.exp(-z / 7)
    phi[-1] = 0.0
    mix = 0.4 if quantum else 1.0

    def charge(p):
        if quantum:
            return quantum_density(wave2(m + p, a), h)
        return density(m + p, a)

    for _ in range(500):
        n = charge(phi)
        res = ((phi[:-2] - 2 * phi[1:-1] + phi[2:]) / h**2
               - q * (n[1:-1] - donors))
        ab = np.full((3, steps - 1), 1 / h**2)
        ab[1] = -2 / h**2 - q * density_slope(m + phi[1:-1], a)
        change = solve_banded((1, 1), ab, -res)
        phi[1:-1] += mix * change
        if np.max(np.abs(change)) < 1e-7:
            break
    assert np.max(np.abs(change)) < 1e-6
    n = charge(phi)
    F = (phi[0] - phi[1]) / h + 0.5 * h * q * (n[0] - donors)
    return z, phi, n, F


F = field(bend, donors, alpha)
F_par = field_parabolic(bend, donors)
z, phi, n, F_grid = solve_profile(bend, alpha, 180.0, 0.1)
F_par_grid = solve_profile(bend, 0.0, 180.0, 0.1)[3]
assert abs(F_grid / F - 1) < 1e-3
assert abs(F_par_grid / F_par - 1) < 1e-3
excess = trapezoid(n - donors, z)
depth = trapezoid(z * (n - donors), z) / excess
assert abs(excess / (F / q) - 1) < 2e-3
assert abs(depth / (bend / F) - 1) < 5e-3

# ---- limits
small = 1e-3 * gap
coef = (field(small, 0, alpha) / field_parabolic(small, 0) - 1) / 1e-3
assert abs(coef / (15 / 28) - 1) < 1e-3
assert abs(field(bend, donors, 1e-3) / F_par - 1) < 1e-3


def exponent(m):
    return np.log(field(1.01 * m, 0, alpha)
                  / field(0.99 * m, 0, alpha)) / np.log(1.01 / 0.99)


low_exp, high_exp = exponent(1e-3 * gap), exponent(1e3 * gap)
assert abs(low_exp - 1.25) < 2e-3 and abs(high_exp - 2) < 3e-3
screen = 1 / np.sqrt(q * density_slope(mu_b, alpha))
assert abs(field(1e-4, donors, alpha) * screen / 1e-4 - 1) < 2e-3

# ---- confinement
flat = quantum_density(np.full(801, 0.25), 0.25)
assert abs(np.mean(flat[320:481]) / (0.125 / (3 * np.pi**2)) - 1) < 1e-2
F_q = solve_profile(bend, alpha, 200.0, 0.25, True)[3]
F_q_long = solve_profile(bend, alpha, 250.0, 0.25, True)[3]
F_q_par = solve_profile(bend, 0.0, 200.0, 0.25, True)[3]
assert abs(F_q_long / F_q - 1) < 0.02
assert F_q < F

# ---- temperature, local theory with Fermi-Dirac filling
E_grid = np.linspace(0, 1.6, 16001)
n_grid = density(E_grid, alpha)


def thermal(T):
    kT = sc.k * T / sc.e

    def fill(m):
        return expit((m - E_grid) / kT)

    def number(m):
        f = fill(m)
        return trapezoid(n_grid * f * (1 - f) / kT, E_grid)

    def press(m):
        return trapezoid(n_grid * fill(m), E_grid)

    m = brentq(lambda x: number(x) - donors, -0.3, 0.3)
    dp = press(m + bend) - press(m) - donors * bend
    return m, np.sqrt(2 * q * dp)


assert abs(thermal(10.0)[1] / F - 1) < 5e-3
mu77, F77 = thermal(77.0)
mu300, F300 = thermal(300.0)
kT = sc.k * 300 / sc.e
hole_mass = 0.4
holes = (2 * (hole_mass * kT / (4 * np.pi * free))**1.5
         * np.exp(-(gap + mu300) / kT))

# ---- fuller band structure
E_f = np.linspace(0, 0.6, 12001)
n_f = wave2_full(E_f)**1.5 / (3 * np.pi**2)
P_f = cumulative_trapezoid(n_f, E_f, initial=0)
mu_f = np.interp(donors, n_f, E_f)
dP_f = np.interp(mu_f + bend, E_f, P_f) - np.interp(mu_f, E_f, P_f)
F_full = np.sqrt(2 * q * (dP_f - donors * bend))
k_s = np.sqrt(wave2(mu_s, alpha))
exchange = q * k_s / (4 * np.pi**2)


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Edge mass (rough InAs)", mass, "m0")
show("Gap (rough InAs)", gap, "eV")
show("Spin-orbit splitting (rough InAs)", split, "eV")
show("Relative permittivity (rough InAs)", eps_r, "")
show("Nonparabolicity alpha", alpha, "1/eV")
show("Donor density", donors * 1e21, "cm^-3")
show("Band bending", bend, "eV")
show("Bulk Fermi energy, Kane", mu_b, "eV")
show("Bulk Fermi energy, parabolic", fermi_level(donors, 0.0), "eV")
show("Surface Fermi energy, Kane", mu_s, "eV")
show("Surface theta", 2 * np.arcsinh(np.sqrt(alpha * mu_s)), "")
show("Surface electron density, Kane", n_s * 1e21, "cm^-3")
show("Same density by state counting", n_count * 1e21, "cm^-3")
show("Surface pressure", pressure(mu_s, alpha) * KPA, "kPa")
show("Bulk pressure", pressure(mu_b, alpha) * KPA, "kPa")
show("Donor term N*bend", donors * bend * KPA, "kPa")
show("Surface field, Kane formula", F * MVCM, "MV/cm")
show("Surface field, Kane Poisson grid", F_grid * MVCM, "MV/cm")
show("Surface field, parabolic formula", F_par * MVCM, "MV/cm")
show("Surface field, parabolic grid", F_par_grid * MVCM, "MV/cm")
show("Field ratio Kane/parabolic", F / F_par, "")
show("Excess sheet density", F / q * 1e14, "cm^-2")
show("Mean depth of excess, bend/field", bend / F, "nm")
show("Mean depth from grid profile", depth, "nm")
show("Bulk screening length", screen, "nm")
for b in (0.05, 0.10, 0.20, 0.30):
    fk, fp = field(b, donors, alpha), field_parabolic(b, donors)
    print(f"Bending {b:.2f} eV: Kane {fk*MVCM:.4f}, parabolic "
          f"{fp*MVCM:.4f} MV/cm, ratio {fk/fp:.3f}")
show("First correction coefficient, numerical", coef, "", 5)
show("First correction coefficient, 15/28", 15 / 28, "", 5)
show("Field exponent at alpha*mu = 0.001", low_exp, "", 5)
show("Field exponent at alpha*mu = 1000", high_exp, "", 5)
show("Surface Fermi wavelength", 2 * np.pi / k_s, "nm")
show("Surface k_F times mean depth", k_s * bend / F, "")
show("Hard-wall quantum field, Kane", F_q * MVCM, "MV/cm")
show("Same, longer slab", F_q_long * MVCM, "MV/cm")
show("Hard-wall quantum field, parabolic", F_q_par * MVCM, "MV/cm")
show("Field change by confinement, Kane", 100 * (F_q / F - 1), "%", 3)
show("Quantum field ratio Kane/parabolic", F_q / F_q_par, "")
show("Bulk Fermi energy at 77 K", mu77, "eV")
show("Bulk Fermi energy at 300 K", mu300, "eV")
show("Local-theory field at 77 K", F77 * MVCM, "MV/cm")
show("Local-theory field at 300 K", F300 * MVCM, "MV/cm")
show("Field change at 300 K", 100 * (F300 / F - 1), "%", 3)
show("Hole mass for estimate (rough)", hole_mass, "m0")
show("Bulk hole density at 300 K", holes * 1e21, "cm^-3", 2)
show("Field with fuller Kane bands", F_full * MVCM, "MV/cm")
show("Field change by fuller bands", 100 * (F_full / F - 1), "%", 3)
show("Surface exchange potential size", exchange, "eV", 3)
show("Margin to interband overlap", gap - bend, "eV")
print("PASS")
```

It prints:

```
Edge mass (rough InAs): 0.025 m0
Gap (rough InAs): 0.35 eV
Spin-orbit splitting (rough InAs): 0.4 eV
Relative permittivity (rough InAs): 15
Nonparabolicity alpha: 2.857 1/eV
Donor density: 1e+17 cm^-3
Band bending: 0.2 eV
Bulk Fermi energy, Kane: 0.02902 eV
Bulk Fermi energy, parabolic: 0.03142 eV
Surface Fermi energy, Kane: 0.229 eV
Surface theta: 1.479
Surface electron density, Kane: 4.186e+18 cm^-3
Same density by state counting: 4.185e+18 cm^-3
Surface pressure: 51.51 kPa
Bulk pressure: 0.1799 kPa
Donor term N*bend: 3.204 kPa
Surface field, Kane formula: 0.2692 MV/cm
Surface field, Kane Poisson grid: 0.2692 MV/cm
Surface field, parabolic formula: 0.1988 MV/cm
Surface field, parabolic grid: 0.1988 MV/cm
Field ratio Kane/parabolic: 1.354
Excess sheet density: 2.231e+12 cm^-2
Mean depth of excess, bend/field: 7.43 nm
Mean depth from grid profile: 7.429 nm
Bulk screening length: 12.2 nm
Bending 0.05 eV: Kane 0.0483, parabolic 0.0420 MV/cm, ratio 1.148
Bending 0.10 eV: Kane 0.1098, parabolic 0.0902 MV/cm, ratio 1.217
Bending 0.20 eV: Kane 0.2692, parabolic 0.1988 MV/cm, ratio 1.354
Bending 0.30 eV: Kane 0.4756, parabolic 0.3194 MV/cm, ratio 1.489
First correction coefficient, numerical: 0.53567
First correction coefficient, 15/28: 0.53571
Field exponent at alpha*mu = 0.001: 1.2505
Field exponent at alpha*mu = 1000: 1.999
Surface Fermi wavelength: 12.6 nm
Surface k_F times mean depth: 3.704
Hard-wall quantum field, Kane: 0.1798 MV/cm
Same, longer slab: 0.1798 MV/cm
Hard-wall quantum field, parabolic: 0.1407 MV/cm
Field change by confinement, Kane: -33.2 %
Quantum field ratio Kane/parabolic: 1.278
Bulk Fermi energy at 77 K: 0.02722 eV
Bulk Fermi energy at 300 K: -0.0004059 eV
Local-theory field at 77 K: 0.267 MV/cm
Local-theory field at 300 K: 0.234 MV/cm
Field change at 300 K: -13.1 %
Hole mass for estimate (rough): 0.4 m0
Bulk hole density at 300 K: 8.5e+12 cm^-3
Field with fuller Kane bands: 0.2572 MV/cm
Field change by fuller bands: -4.46 %
Surface exchange potential size: 0.0152 eV
Margin to interband overlap: 0.15 eV
PASS
```
